# Image-State Energies from the Barrier Phase and the Crystal Phase: a numerical check

```python
"""
Result under test: for an electron in the image potential -e^2/(16 pi eps0 z)
outside a metal, the barrier reflection phase is
    phi_B = pi*( sqrt((Ry/4)/eps) - 1 ),   Ry/4 = 3.4 eV,
and with a crystal phase phi_C = pi the condition phi_C + phi_B = 2 pi n gives
    eps_n = Ry/(16 n^2) = 0.85 eV / n^2.
Symbols: eps = binding energy below the vacuum level, z = distance from the
image plane, kappa = sqrt(Ry/(16 eps)), Ry = Rydberg energy.
Internal calculations use atomic units (hartree, bohr); output is in eV and nm.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma, j1, y1

RY = const.physical_constants["Rydberg constant times hc in eV"][0]
HARTREE = 2 * RY
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
PI = math.pi


def kappa_of(eps_ev):
    return math.sqrt(RY / (16 * eps_ev))


def barrier_phase(eps_ev):
    return PI * (math.sqrt(RY / 4 / eps_ev) - 1)


# --- image energy from the induced surface charge (unit charge at height z)
z_test = 3.0
potential = quad(lambda s: -z_test * s / (s * s + z_test**2) ** 2, 0, np.inf)[0]
assert abs(0.5 * potential + 1 / (4 * z_test)) < 1e-8

# --- round-trip phase integral against its closed form
for eps_ev in (0.2, 0.85, 2.0):
    eps = eps_ev / HARTREE
    z_turn = 1 / (4 * eps)
    # z = z_turn*u^2 removes the integrable singularity at the surface
    integral = quad(lambda u: 2 * z_turn * math.sqrt(2 * eps * max(0, 1 - u * u)),
                    0, 1)[0]
    direct = quad(lambda z: math.sqrt(max(0, 2 * (1 / (4 * z) - eps))),
                  0, z_turn, limit=200)[0]
    assert abs(integral - direct) < 1e-4
    assert abs(2 * integral - PI - barrier_phase(eps_ev)) < 1e-6

# --- zero-energy Coulomb waves: phase loss pi/4 at the singular point
for x in (50.0, 101.3, 203.7):
    norm = math.sqrt(PI * x / 2)
    assert abs(norm * j1(x) - math.sin(x - PI / 4)) < 0.5 / x
    assert abs(-norm * y1(x) - math.cos(x - PI / 4)) < 0.5 / x


# --- exact barrier phase from the decaying Whittaker function
def theta_exact(kappa):
    """Half the exact (phi_B + pi), on the branch continuous with pi*kappa."""
    eta = math.log(kappa) - digamma(kappa) - 1 / (2 * kappa)
    cot = 1 / math.tan(PI * kappa) - eta / PI
    return math.atan2(1.0, cot) + PI * math.floor(kappa)


def theta_numeric(kappa, z0=1e-4):
    """Wronskian matching of the decaying wave to the zero-energy waves."""
    def decaying(z):
        return mp.whitw(kappa, 0.5, z / (2 * kappa))

    def regular(z):
        x = mp.sqrt(2 * z)
        return x * mp.besselj(1, x)

    def irregular(z):
        x = mp.sqrt(2 * z)
        return -x * mp.bessely(1, x)

    z0 = mp.mpf(z0)
    val, der = decaying(z0), mp.diff(decaying, z0)
    w_reg = val * mp.diff(regular, z0) - der * regular(z0)
    w_irr = val * mp.diff(irregular, z0) - der * irregular(z0)
    theta = float(mp.atan(w_reg / w_irr))
    return theta + PI * round((PI * kappa - theta) / PI)


mp.mp.dps = 30
phase_errors = {}
for kappa in (0.7, 1.25, 1.5, 2.3, 3.5):
    numeric = theta_numeric(kappa)
    assert abs(numeric - theta_exact(kappa)) < 1e-4
    error = 2 * (numeric - PI * kappa)
    phase_errors[kappa] = error
    if kappa > 1:
        estimate = math.sin(PI * kappa) ** 2 / (6 * PI * kappa**2)
        assert abs(error - estimate) < 0.15 * estimate + 1e-4
mp.mp.dps = 15


# --- direct diagonalization with a node at z = 0
def levels(step, potential_of_z, length=400.0, count=3):
    z = step * np.arange(1, int(round(length / step)))
    diagonal = 1 / step**2 + potential_of_z(z)
    off = np.full(len(z) - 1, -0.5 / step**2)
    energy, vec = eigh_tridiagonal(diagonal, off, select="i",
                                   select_range=(0, count - 1))
    mean_z = (vec**2 * z[:, None]).sum(axis=0) / (vec**2).sum(axis=0)
    return -energy * HARTREE, mean_z


def image(z):
    return -1 / (4 * z)


coarse, _ = levels(0.10, image)
fine, mean_z = levels(0.05, image)
n_list = np.array([1, 2, 3])
formula = np.array([brentq(lambda e: PI + barrier_phase(e) - 2 * PI * n,
                           1e-3, 5.0, xtol=1e-13) for n in n_list])
assert np.all(np.abs(fine / formula - 1) < 2e-4)
assert np.all(np.abs(mean_z / (6 * n_list**2) - 1) < 1e-3)

# --- two-band crystal phase against the decaying Bloch wave of a cosine crystal
for half_gap in (0.02, 0.005):
    for fraction in (-0.6, 0.0, 0.6):
        energy = 0.5 + fraction * half_gap

        def rhs(z, y):
            pot = -2 * half_gap * math.cos(2 * z)
            return [y[1], 2 * (pot - energy) * y[0],
                    y[3], 2 * (pot - energy) * y[2]]
        end = solve_ivp(rhs, (-PI, 0), [1, 0, 0, 1], rtol=1e-10, atol=1e-12).y[:, -1]
        transfer = np.array([[end[0], end[2]], [end[1], end[3]]])
        lam, vec = np.linalg.eig(transfer)
        wave = np.real(vec[:, np.argmax(np.abs(lam))])
        phase_bloch = 2 * math.atan(-wave[1] / wave[0])
        phase_band = 2 * math.asin(math.sqrt((1 + fraction) / 2))
        # the two-band result is the leading order in half_gap
        assert abs(phase_bloch - phase_band) < 2 * half_gap

# --- example in the regime of Cu(100): rough values above the Fermi level, eV
E_VAC, E_LOW, E_UP = 4.6, 1.8, 7.9
INNER_DEPTH = 12.0      # rough depth of the crystal potential below vacuum, eV
OFFSET_NM = 0.1         # trial distance of the node outside the image plane
FIELD_MV_CM = 0.1       # trial field pressing the electron to the surface


def crystal_phase(eps_ev):
    return 2 * math.asin(math.sqrt((E_VAC - eps_ev - E_LOW) / (E_UP - E_LOW)))


gap_levels, gap_exact = [], []
for n in n_list:
    root = brentq(lambda e: crystal_phase(e) + barrier_phase(e) - 2 * PI * n,
                  1e-3, E_VAC - E_LOW - 1e-9)
    better = brentq(lambda e: crystal_phase(e) + 2 * theta_exact(kappa_of(e))
                    - PI - 2 * PI * n, 0.8 * root, 1.2 * root)
    gap_levels.append(root)
    gap_exact.append(better)
    assert abs(better / root - 1) < 0.01
gap_levels, gap_exact = np.array(gap_levels), np.array(gap_exact)
# no n = 0 solution inside this gap: the phase sum stays positive
scan = np.linspace(0.01, E_VAC - E_LOW - 1e-9, 400)
assert min(crystal_phase(e) + barrier_phase(e) for e in scan) > 0

saturated, _ = levels(0.05, lambda z: np.maximum(image(z), -INNER_DEPTH / HARTREE))
offset = OFFSET_NM / BOHR_NM
shifted, _ = levels(0.05, lambda z: image(z + offset))
kap = kappa_of(shifted[0])
node = mp.whitw(kap, 0.5, offset / (2 * kap))
scale = mp.whitw(kap, 0.5, (offset + 4) / (2 * kap))
assert abs(node / scale) < 1e-3
field = FIELD_MV_CM * 0.1 * BOHR_NM / HARTREE     # 1 MV/cm = 0.1 V/nm
pressed, _ = levels(0.05, lambda z: image(z) + field * z)
assert abs((fine[0] - pressed[0]) / (field * mean_z[0] * HARTREE) - 1) < 0.05

# --- output
print(f"Rydberg energy Ry: {RY:.4f} eV")
print(f"Ry/4 (in the barrier phase): {RY/4:.4f} eV")
print(f"Ry/16 (image-state scale): {RY/16:.4f} eV")
print(f"image energy times distance: {HARTREE*BOHR_NM/4:.4f} eV nm")
print("Crystal phase pi:")
for i, n in enumerate(n_list):
    e = formula[i]
    print(f" n={n}: binding, phase rule {e:.5f} eV; diagonalized {fine[i]:.5f} eV")
    print(f"      turning point {HARTREE/(4*e)*BOHR_NM:.3f} nm,"
          f" mean distance {mean_z[i]*BOHR_NM:.3f} nm,"
          f" phi_B/pi {barrier_phase(e)/PI:.3f}")
print(f"mesh shift of n=1, step 0.10 to 0.05 bohr: {fine[0]-coarse[0]:.1e} eV")
print("Exact minus simple barrier phase:")
for kappa, err in phase_errors.items():
    print(f" kappa={kappa}: {err:.4f} rad")
print(f"n=1 binding for constant phi_C=0: {RY/16/1.5**2:.3f} eV")
print("Model in the regime of Cu(100), rough inputs:")
print(f" vacuum level {E_VAC} eV, gap edges {E_LOW} and {E_UP} eV above Fermi level")
for i, n in enumerate(n_list):
    e = gap_levels[i]
    print(f" n={n}: binding {e:.4f} eV, phi_C/pi {crystal_phase(e)/PI:.3f},"
          f" kappa {kappa_of(e):.3f}")
    print(f"      with exact barrier phase {gap_exact[i]:.4f} eV;"
          f" change from phi_C=pi {e-formula[i]:.4f} eV")
print("Neglected effects, change of binding from the phi_C=pi levels:")
print(f" potential saturated at {INNER_DEPTH} eV, n=1: {saturated[0]-fine[0]:.4f} eV")
print(f" node {OFFSET_NM} nm outside image plane, n=1: {shifted[0]-fine[0]:.4f} eV")
for i, n in enumerate(n_list):
    print(f" field {FIELD_MV_CM} MV/cm, n={n}: {pressed[i]-fine[i]:.4f} eV")
print(f"thermal energy at 300 K: {const.k*300/const.e:.4f} eV")
print(f"spacing n=1 to 2: {formula[0]-formula[1]:.4f} eV;"
      f" n=2 to 3: {formula[1]-formula[2]:.4f} eV")
print("checks complete")
```

It prints:

```
Rydberg energy Ry: 13.6057 eV
Ry/4 (in the barrier phase): 3.4014 eV
Ry/16 (image-state scale): 0.8504 eV
image energy times distance: 0.3600 eV nm
Crystal phase pi:
 n=1: binding, phase rule 0.85036 eV; diagonalized 0.85032 eV
      turning point 0.423 nm, mean distance 0.318 nm, phi_B/pi 1.000
 n=2: binding, phase rule 0.21259 eV; diagonalized 0.21259 eV
      turning point 1.693 nm, mean distance 1.270 nm, phi_B/pi 3.000
 n=3: binding, phase rule 0.09448 eV; diagonalized 0.09448 eV
      turning point 3.810 nm, mean distance 2.858 nm, phi_B/pi 5.000
mesh shift of n=1, step 0.10 to 0.05 bohr: 1.0e-04 eV
Exact minus simple barrier phase:
 kappa=0.7: 0.0607 rad
 kappa=1.25: 0.0162 rad
 kappa=1.5: 0.0227 rad
 kappa=2.3: 0.0065 rad
 kappa=3.5: 0.0043 rad
n=1 binding for constant phi_C=0: 0.378 eV
Model in the regime of Cu(100), rough inputs:
 vacuum level 4.6 eV, gap edges 1.8 and 7.9 eV above Fermi level
 n=1: binding 0.5109 eV, phi_C/pi 0.420, kappa 1.290
      with exact barrier phase 0.5132 eV; change from phi_C=pi -0.3395 eV
 n=2: binding 0.1648 eV, phi_C/pi 0.457, kappa 2.272
      with exact barrier phase 0.1649 eV; change from phi_C=pi -0.0478 eV
 n=3: binding 0.0797 eV, phi_C/pi 0.466, kappa 3.267
      with exact barrier phase 0.0797 eV; change from phi_C=pi -0.0148 eV
Neglected effects, change of binding from the phi_C=pi levels:
 potential saturated at 12.0 eV, n=1: -0.0177 eV
 node 0.1 nm outside image plane, n=1: -0.4252 eV
 field 0.1 MV/cm, n=1: -0.0032 eV
 field 0.1 MV/cm, n=2: -0.0125 eV
 field 0.1 MV/cm, n=3: -0.0271 eV
thermal energy at 300 K: 0.0259 eV
spacing n=1 to 2: 0.6378 eV; n=2 to 3: 0.1181 eV
checks complete
```
